# The Ramo-Shockley current estimator for a planar device

## One charged sheet between two plates

Two conducting plates lie at $x=0$ and $x=L$. They have area $A$, and a dielectric of relative permittivity $\varepsilon$ fills the space between them. A uniform sheet of total charge $q$ lies parallel to them at $x=s(t)$ and moves with velocity $v=\dot s$. The potential difference $V=\phi(0)-\phi(L)$ is held fixed.

In atomic units Gauss's law reads $\nabla\cdot(\varepsilon\mathbf E)=4\pi\rho$. Let $E_1$ be the field to the left of the sheet and $E_2$ the field to its right. Gauss's law across the sheet and the fixed potential difference give

$$E_2-E_1=\frac{4\pi q}{\varepsilon A},\qquad sE_1+(L-s)E_2=V .$$

Inserting $E_2$ from the first equation into the second gives $LE_1+(L-s)\,4\pi q/(\varepsilon A)=V$, so

$$E_1=\frac VL-\frac{4\pi q}{\varepsilon A}\left(1-\frac sL\right),\qquad
E_2=\frac VL+\frac{4\pi q}{\varepsilon A}\,\frac sL .$$

The displacement current through a plane is $(\varepsilon A/4\pi)\,\partial E/\partial t$. On either side of the sheet it equals

$$\frac{\varepsilon A}{4\pi}\dot E_1=\frac{\varepsilon A}{4\pi}\dot E_2=\frac{qv}{L}.$$

While the sheet is in flight, no charge crosses the gap next to either plate. The current there is pure displacement current, and its value is charge times velocity divided by spacing. Adding a displacement current to $qv/L$ would count the same current twice.

## Assumptions

The general device contains point charges $q_i$ at $\mathbf r_i(t)$, and $v_{ix}=\dot x_i$ is the actual rate of change of position. If a simulated particle stands for several electrons, $q_i$ is their total charge.

1. The electrodes are equipotentials that cover the planes $x=0$ and $x=L$. The sides are closed: neither carriers nor field lines pass through them. Periodic sides serve equally well.
2. Retardation and induced electric fields are neglected, so $\mathbf E=-\nabla\phi$.
3. The permittivity $\varepsilon$ is uniform and constant in time.
4. Charge is conserved. Carriers enter and leave at the electrodes, or appear and vanish inside as neutral pairs at one point. A collision may change a velocity suddenly, but not a position. Ionized dopants are at rest.

The current $I$ is positive along $+x$: it flows from the external circuit into the left electrode and out of the right one. Electrons moving to the right therefore give a negative $I$.

## The theorem

**Theorem.** Under assumptions 1 to 4,

$$I(t)=\frac1L\sum_i q_i v_{ix}+C\frac{dV}{dt},\qquad C=\frac{\varepsilon A}{4\pi L}. \tag{1}$$

At fixed bias the velocity sum alone is the full terminal current, conduction plus displacement.

**Lemma 1 (one current for all planes).** Define the total current density

$$\mathbf J_T=\mathbf J+\frac{\varepsilon}{4\pi}\frac{\partial\mathbf E}{\partial t}.$$

Its flux through every plane between the electrodes is the same and equals the terminal current.

*Proof.* Gauss's law and charge conservation give

$$\nabla\cdot\mathbf J_T=\nabla\cdot\mathbf J+\frac1{4\pi}\frac{\partial}{\partial t}\nabla\cdot(\varepsilon\mathbf E)
=\nabla\cdot\mathbf J+\frac{\partial\rho}{\partial t}=0 .$$

Integrate this over the volume between two planes. The closed sides contribute nothing, so the fluxes through the two planes are equal.

To connect this flux with the wire, let $\langle\ \rangle$ denote an average over a plane. The inner face of the left electrode carries the charge $Q_0=(\varepsilon A/4\pi)\langle E_x(0^+)\rangle$. The current from the wire either changes $Q_0$ or leaves as carriers, with conduction current $I_c(0^+)$:

$$I=\frac{dQ_0}{dt}+I_c(0^+)=\frac{\varepsilon A}{4\pi}\frac{d}{dt}\langle E_x(0^+)\rangle+I_c(0^+).$$

The right side is the flux of $\mathbf J_T$ just inside the device. $\square$

**Lemma 2 (the field integral).** $\displaystyle\int_0^L\langle E_x\rangle\,dx=V$.

*Proof.* The plane average of $E_x=-\partial\phi/\partial x$ is $-d\langle\phi\rangle/dx$. Near a point charge $\phi$ grows as the inverse distance, which is integrable over a plane, so $\langle\phi\rangle$ is finite and continuous in $x$. The integral is $\langle\phi(0)\rangle-\langle\phi(L)\rangle=V$. $\square$

**Proof of the theorem.** By Lemma 1, $I$ does not depend on $x$. Integrating the flux over $x$ from $0$ to $L$ gives

$$LI=\int J_x\,d^3r+\frac{\varepsilon A}{4\pi}\frac{d}{dt}\int_0^L\langle E_x\rangle\,dx .$$

For point carriers $J_x=\sum_i q_iv_{ix}\,\delta(\mathbf r-\mathbf r_i)$, so the first integral is $\sum_i q_iv_{ix}$. By Lemma 2 the second is $V$. Division by $L$ gives (1). $\square$

**Remark (what vanishes).** At fixed bias the displacement current averaged over $x$ is zero; the displacement current at a given plane is generally not. The single sheet shows how both can hold. Away from the sheet the displacement current is $qv/L$, which contributes $qv$ to the integral over $x$. At the sheet the field jumps by $4\pi q/(\varepsilon A)$, and the moving jump contributes

$$\frac{\varepsilon A}{4\pi}\left(-v\,\frac{4\pi q}{\varepsilon A}\right)=-qv .$$

The sum is zero. This concentrated part also cancels the conduction pulse $+qv$ at the sheet, so the total current has no spike there.

## Emission, time steps and counting

The plane average of Gauss's law treats each point charge as a uniform sheet. The fields of the opening section therefore add, and the electrode charge is

$$Q_0=CV-\sum_i q_i\left(1-\frac{x_i}{L}\right), \tag{2}$$

where the sum includes the dopants, whose terms are constant.

When a charge $q$ leaves the left electrode, a new term with $x_i=0$ appears and $Q_0$ changes by $-q$. The emitted charge is $+q$. The two cancel, so emission as such puts no pulse into the wire. The current comes from the motion that follows.

**Corollary (finite time).** At fixed bias the charge passed during a time step is $\sum_i q_i\Delta x_i/L$, where each path is cut at the electrode that absorbs the carrier.

Now let all carriers have charge $q$, and let $N_a$ be the net number absorbed at $x=L$ during a time $T$. A carrier present at the start contributes its final position minus its initial one. A carrier emitted at $x=0$ starts from zero; one emitted at $x=L$ starts from $L$ and lowers $N_a$ by one. A carrier absorbed at $x=L$ ends at $L$, and one that returns to $x=0$ ends at zero. Summing the paths,

$$\int_0^T I\,dt=qN_a+\frac qL\left[\sum_i x_i\right]_{\rm start}^{\rm end}. \tag{3}$$

Each $x_i/L$ lies between 0 and 1. The mean current from velocities and the mean from arrivals therefore differ by at most $|q|N_{\max}/T$, where $N_{\max}$ is the larger of the initial and final carrier numbers. If the carrier number stays bounded, the two means agree in a long run.

## Layers, lattice memory and failure

**Proposition 1 (layers).** If $\varepsilon=\varepsilon(x)$ and $S=\int_0^L dx/\varepsilon(x)$, then

$$I=\frac1S\sum_i\frac{q_iv_{ix}}{\varepsilon(x_i)}+\frac{A}{4\pi S}\frac{dV}{dt}. \tag{4}$$

*Proof.* Lemma 1 still holds. Divide the flux by $\varepsilon(x)$ before integrating over $x$:

$$I\int_0^L\frac{dx}{\varepsilon}=\int\frac{J_x}{\varepsilon}\,d^3r+\frac{A}{4\pi}\frac{d}{dt}\int_0^L\langle E_x\rangle\,dx .$$

The left side is $IS$, and Lemma 2 gives the last integral. $\square$ For uniform $\varepsilon$, $S=L/\varepsilon$ and (4) returns to (1).

**Proposition 2 (lattice memory).** Let the dielectric respond with a delay, $\mathbf D(\mathbf r,t)=\int_0^\infty\kappa(u)\,\mathbf E(\mathbf r,t-u)\,du$, with the same $\kappa$ everywhere. If $V$ has been fixed for as long as the memory lasts, $I=\sum_i q_iv_{ix}/L$ still holds.

*Proof.* Replace $\varepsilon\mathbf E$ by $\mathbf D$ in Lemma 1. By Lemma 2,

$$\int_0^L\langle D_x\rangle\,dx=\int_0^\infty\kappa(u)V(t-u)\,du=V\int_0^\infty\kappa(u)\,du,$$

which is constant, so its time derivative vanishes. $\square$

**A numerical test in three dimensions.** Poisson's equation was solved on a grid with 16 cells between the plates. One electron was emitted and moved from $x=0$ to 6, another moved from 2 to 5, and a hole moved from 14 to 10. All three also moved sideways. The path rule predicts

$$\frac{-6-3-4}{16}=-0.8125\ e .$$

The solution gave this total at every plane. At the left plate it consisted of $-1$ from the emitted electron and $+0.1875$ of displacement charge.

With $\varepsilon=12.9$ up to $x=6.5$ and 3.9 beyond, (4) predicts

$$-\frac{9/12.9+4/3.9}{6.5/12.9+9.5/3.9}=-\frac{1.723}{2.940}=-0.586\ e,$$

and the solution agreed. The plain path rule fails for this layered device.

It also fails when the side walls are grounded conductors, here 7 cells apart in both sideways directions. The same motion, at zero bias, then passed $-1.194\,e$ at the left plate and $-0.310\,e$ at the right. These values depend on the wall spacing, and the coarse grid shifts each by about $0.005\,e$ from its continuum value, $-1.199\,e$ and $-0.315\,e$. The difference flows through the walls. With more than two electrodes, the factor $1/L$ must be replaced, for each electrode separately, by its weighting field. This is the field per unit potential found with that electrode at unit potential, the others at zero and all space charge, carriers and ionized dopants alike, removed. For two plates with closed sides and uniform $\varepsilon$ it is $1/L$.

Lattice memory was tested with an oscillating polarization in each cell while a sheet of unit charge moved from the left plate across nine tenths of the gap. With uniform material the path rule held to rounding error. With a stronger polarizability in one half, it was wrong by up to $0.072\,e$. Most of this is the layer effect of Proposition 1: the static permittivities of the two halves, 12.9 and 16.9, alone give an error of up to $0.067\,e$. This split holds for the oscillator used, whose period is about a third of the crossing time; for a much slower lattice the delay itself can dominate the error.

## Monte Carlo example: a GaAs layer

An undoped GaAs layer, 200 nm thick and 2000 nm square, lies between two contacts at 300 K. The anode is 0.2 V above the cathode, which lies at $x=0$. The effective mass is $0.067\,m_e$, $\varepsilon=12.9$ and the mobility is 8000 cm²/Vs. The collision time $\tau=\mu m/e$ is then 0.305 ps. Each model collision replaces $v_x$ by a thermal value.

The layer starts empty. From $t=0$ the cathode injects thermal electrons at a mean rate of 400 µA, or 10 kA/cm². Their charge acts back on the field, averaged over the area, which leaves out short-range forces between electrons. The field is found on 1 nm cells at fixed bias, and each electron's charge is spread over the two nearest grid points.

Between 0.05 and 0.10 ps the currents in µA were:

| plane | conduction | displacement | total |
|---|---:|---:|---:|
| cathode | −380.4 | 318.4 | −62.0 |
| middle | 0.0 | −62.0 | −62.0 |
| anode | 0.0 | −62.0 | −62.0 |

No electron had reached the middle, yet the anode already carried −62.0 µA. The velocity sum gave −62.0 µA as well. Adding the anode displacement current to it would give −123.9 µA, twice the true current.

In the last 50 fs of the 8 ps run, electrons were crossing all three planes:

| plane | conduction | displacement | total |
|---|---:|---:|---:|
| cathode | −432.8 | 72.3 | −360.5 |
| middle | −379.9 | 19.4 | −360.5 |
| anode | −382.5 | 22.0 | −360.5 |

The velocity sum was again −360.5 µA. Displacement current persists in the steady state because the local field fluctuates.

From 3 to 8 ps the layer held 1058.5 electrons on average, with mean velocity $4.40\times10^7$ cm/s, or $4.40\times10^5$ m/s. Hence

$$I=-\frac{(1058.5)(1.602\times10^{-19}\,{\rm C})(4.40\times10^5\,{\rm m/s})}{2.00\times10^{-7}\,{\rm m}}=-3.73\times10^{-4}\,{\rm A}.$$

This is −373 µA, or −0.0563 atomic units of current. The mean velocity was itself obtained from the velocity sum, so this arithmetic shows the scale and is no separate check.

Counting arrivals is a separate estimate, and it also gave −373 µA. The two means differed by 0.19 µA. Over 5 ps that is the charge of about six electrons, the stored term in (3).

In 50 fs windows the standard deviation was 11.4 µA for the velocity sum and 33.8 µA for arrivals. Independent arrivals would explain the second figure. A window at 373 µA receives about 116 electrons, with a scatter of $\sqrt{116}\approx10.8$, or 35 µA. The velocity sum spreads the charge of each crossing over the flight, whose typical time $L/\bar v$ is 0.455 ps, about nine windows.

With time steps of 1 fs, leaving the final paths uncut would have raised the mean current by 0.2%.

## How far the example represents a real layer

The mass, permittivity and mobility are rough typical values for pure GaAs at 300 K. The injection limit is a choice: a heavily doped contact can supply far more than 10 kA/cm², and space charge in the layer would then limit the current.

The mean velocity is well above the steady drift in long GaAs samples, which at about 0.01 MV/cm is roughly $10^7$ cm/s. In a long sample electrons can gain enough energy to transfer to the heavier L valleys. Here the bias supplies only about 0.2 eV, less than the transfer requires, so only electrons with extra thermal energy can reach those valleys. The long-sample value is therefore no direct guide to this thin layer. The model omits the L valleys altogether. The simulation follows only the motion along $x$. With the mean thermal energy $kT$ of the sideways motion added, only 0.2% of its electrons exceeded the rough L-valley threshold of 0.29 eV, but this is likely too few: the sideways energies are spread about their mean, which lifts more electrons over the threshold, and each model collision restores a thermal velocity however energetic the electron was. At 0.2 eV the non-parabolic band would lower the velocity by about 15% relative to the parabolic band at the same energy. These errors change the velocities, not the rule that turns them into current.

Fixed bias is an assumption that an external load easily breaks. A 50 Ω load would drop 0.019 V, 9% of the bias, and its charging time with the layer's capacitance is 0.11 ps, a quarter of $L/\bar v$. The term $C\,dV/dt$ in (1) must then be kept in the time-resolved current, with $V$ taken across the layer itself. In a long-time mean it averages out, because $V$ stays bounded.

The electrodes are also treated as ideal equipotentials. In a GaAs contact doped to $10^{18}$ cm⁻³, with the same mass and permittivity, the plasma period is about 0.10 ps, so such a contact may not follow changes within a 50 fs window. Retardation and edge fields set further limits. Light needs 0.024 ps to cross the 2000 nm side, 5% of $L/\bar v$. This is about half of a 50 fs window, however, so in a real layer of this width currents resolved that finely would be affected by retardation; the long-time mean would not. For a GaAs block in air, in cross-section, the edge field changes the weighting field by 0.5% rms with thin contacts and about 0.4% with thick ones; the change is concentrated at the corners, where it is locally far larger. The peak mean field, 0.012 MV/cm, is far below the rough breakdown field of 0.4 MV/cm. The numerical output lists the estimates for degeneracy, tunnelling and self-heating. All three effects are small for this layer; for tunnelling, the large exponent shows this.

## Computed values

```
3D Poisson test, charges in units of e
path rule sum(q dx)/L: -0.812500 e
least total over planes: -0.812500 e
greatest total over planes: -0.812500 e
left plate, conduction part: -1.0000 e
left plate, displacement part: 0.1875 e
total when bias also changes: 0.0087 e
two layers, true total: -0.5862 e
grounded sides, left plate: -1.1941 e
grounded sides, right plate: -0.3099 e
memory, uniform: worst error: 5.8e-16 e
memory, non-uniform: worst error: 0.0719 e
GaAs layer, Monte Carlo; currents along +x
thickness: 200 nm
side of square: 2000 nm
bias: 0.2 V
temperature: 300 K
relative permittivity: 12.9
effective mass: 0.067 m_e
mobility: 8000 cm2/Vs
collision time: 0.305 ps
injected current, size: 400.0 uA
worst plane mismatch, whole run: 2.1e-10 e
0.05 to 0.10 ps: conduction + displacement = total, uA
  cathode: -380.37 + 318.40 = -61.97
  middle: -0.00 + -61.97 = -61.97
  anode: -0.00 + -61.97 = -61.97
  velocity sum / L: -61.97 uA
  with displacement added again: -123.94 uA
7.95 to 8.00 ps: conduction + displacement = total, uA
  cathode: -432.82 + 72.31 = -360.52
  middle: -379.86 + 19.35 = -360.52
  anode: -382.49 + 21.98 = -360.52
  velocity sum / L: -360.52 uA
Means from 3 to 8 ps
velocity sum / L: -372.96 uA
same in atomic units: -0.05631 a.u.
arrivals counted at anode: -373.15 uA
scatter in 50 fs, velocity sum: 11.4 uA
scatter in 50 fs, arrivals: 33.8 uA
electrons in layer: 1058.5
mean velocity: 4.399e+07 cm/s
error if paths are not cut: 0.216 %
Neglected effects (rough material data)
edge field, rms deviation: 0.47 %
light time across side: 0.024 ps
mean dwell time: 0.455 ps
50 ohm load: voltage drop: 0.0186 V
50 ohm load: RC time: 0.114 ps
band bending of v at 0.2 eV: -14.7 %
electrons above 0.29 eV (L valley): 0.21 %
energy lost per model collision: 0.0434 eV
peak density / band density: 0.0066
peak field (breakdown near 0.4): 0.0116 MV/cm
band-to-band tunnel exponent: 2588
self-heating: 0.37 K
```
